# Setting lead depth and broadening for a defect level in a chain: a numerical check

```python
# RESULT UNDER TEST
# An infinite chain with site energies +D (A) and -D (B), hopping t, and one
# A site shifted by U < 0 has one gap state E, a root of
#   (D-E)(W^2-E^2) = U^2 (D+E),   W^2 = D^2 + 4 t^2.
# Lead decimation stopped after m steps equals truncation to 2^m cells per side,
# and for long leads the truncation error follows from the evanescent decay q
# per cell:
#   sinh(q/2) = sqrt(D^2-E^2)/(2t).
# Z is the weight of the bound state on the impurity site. Energies are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ive

D, t, U = 1.5, 2.0, -1.0
U_weak = -0.2
W = np.sqrt(D**2 + 4*t**2)
H00 = np.array([[D, t], [t, -D]])
H01 = np.array([[0.0, 0.0], [t, 0.0]])   # B of one cell to A of the next
I2 = np.eye(2)


def decimate(energy, max_steps=60, tol=1e-15):
    """Surface Green functions of right and left leads, coupling, steps."""
    forward, backward = H01.copy(), H01.T.copy()
    bulk, right, left = H00.copy(), H00.copy(), H00.copy()
    steps = 0
    while steps < max_steps and np.max(np.abs(forward)) > tol:
        g = np.linalg.inv(energy*I2 - bulk)
        fb = forward @ g @ backward
        bf = backward @ g @ forward
        right, left, bulk = right + fb, left + bf, bulk + fb + bf
        forward, backward = forward @ g @ forward, backward @ g @ backward
        steps += 1
    return (np.linalg.inv(energy*I2 - right), np.linalg.inv(energy*I2 - left),
            np.max(np.abs(forward)), steps)


def impurity_function(energy, shift, max_steps=60):
    """Inverse Green function of the impurity site, from embedding."""
    g_right, g_left, _, _ = decimate(energy, max_steps)
    K = (energy*I2 - H00 - np.diag([shift, 0.0])
         - H01 @ g_right @ H01.T - H01.T @ g_left @ H01)
    return K[0, 0] - K[0, 1]*K[1, 0]/K[1, 1]


def embedded_level(shift, max_steps=60):
    return brentq(impurity_function, -D + 1e-6, D - 1e-7,
                  args=(shift, max_steps), xtol=1e-14, rtol=1e-14)


def chain(left_sites, right_sites, shift):
    """Diagonal, bonds, site offsets and number of B sites; impurity at 0."""
    offset = np.arange(-left_sites, right_sites + 1)
    diagonal = np.where(offset % 2 == 0, D, -D).astype(float)
    diagonal[left_sites] += shift
    return (diagonal, np.full(len(offset) - 1, t), offset,
            int(np.sum(offset % 2 != 0)))


def level_of(diagonal, bonds, n_b):
    """First eigenvalue above the valence states (one per B site)."""
    return eigh_tridiagonal(diagonal, bonds, eigvals_only=True,
                            select='i', select_range=(n_b, n_b))[0]


def truncated_level(cells, shift):
    d, b, _, n_b = chain(2*cells, 2*cells + 1, shift)
    return level_of(d, b, n_b)


def clean_green(E):
    return -np.sqrt((D + E)/((D - E)*(W**2 - E**2)))


def decay(E):
    return 2*np.arcsinh(np.sqrt(D**2 - E**2)/(2*t))


def site_weight(E, shift):
    return -1/(shift*(D/(D**2 - E**2) + E/(W**2 - E**2)))


# Clean-chain Green function: Bloch sum and decimation against closed form
k = 2*np.pi*(np.arange(4000) + 0.5)/4000
for E in (-1.2, -0.3, 0.7, 1.3):
    bloch = np.mean((E + D)/(E**2 - D**2 - 4*t**2*np.cos(k/2)**2))
    assert abs(bloch - clean_green(E)) < 1e-10
    assert abs(1/impurity_function(E, 0.0) - clean_green(E)) < 1e-10

# Stopped decimation against direct inversion of a finite lead
for m in range(5):
    n = 2**m
    finite = np.kron(np.eye(n), H00)
    for c in range(n - 1):
        finite[2*c+1, 2*c+2] = finite[2*c+2, 2*c+1] = t
    inverse = np.linalg.inv(0.9*np.eye(2*n) - finite)
    g_right, g_left, _, _ = decimate(0.9, m)
    assert np.allclose(g_right, inverse[:2, :2], atol=1e-11)
    assert np.allclose(g_left, inverse[-2:, -2:], atol=1e-11)

# Gap level: embedding, cubic and a long explicit chain
E_gap = embedded_level(U)
roots = np.sort(np.roots([1, -D, -(W**2 + U**2), D*W**2 - U**2*D]).real)
assert abs(E_gap - roots[1]) < 1e-10
assert abs(E_gap - truncated_level(100, U)) < 1e-11
E_low = brentq(impurity_function, -W - 10, -W - 1e-6, args=(U,), xtol=1e-13)
assert abs(E_low - roots[0]) < 1e-9
d, b, offset, n_b = chain(200, 201, U)
spectrum = eigh_tridiagonal(d, b, eigvals_only=True)
assert abs(spectrum[0] - E_low) < 1e-9
assert roots[2] > W and spectrum[-1] < W       # highest root is spurious

# Number of gap states for either sign of the impurity shift
for shift in (-50.0, -5.0, -1.0, -0.3, 0.3, 1.0, 5.0, 50.0):
    dd, bb, _, _ = chain(200, 201, shift)
    values = eigh_tridiagonal(dd, bb, eigvals_only=True)
    assert np.sum(np.abs(values) < D - 1e-9) == (1 if shift < 0 else 0)

# Weight and decay from the eigenvector and from the embedding derivative
q, Z = decay(E_gap), site_weight(E_gap, U)
_, vector = eigh_tridiagonal(d, b, select='i', select_range=(n_b, n_b))
psi = vector[:, 0]
h = 1e-4
slope = (impurity_function(E_gap+h, U) - impurity_function(E_gap-h, U))/(2*h)
assert abs(psi[200]**2 - Z) < 1e-9 and abs(1/slope - Z) < 1e-5
assert abs(psi[210]/psi[208] + np.exp(-q)) < 1e-8

# Impurity-site spectral weight must add to one
eta, n_angle = 1e-5, 200
theta = np.pi*(np.arange(n_angle) + 0.5)/n_angle
continuum, band_steps = 0.0, 0
for sign in (-1, 1):
    for angle in theta:
        E = sign*(D + W)/2 + (W - D)/2*np.cos(angle)
        density = -np.imag(1/impurity_function(E + 1j*eta, U))/np.pi
        continuum += density*(W - D)/2*np.sin(angle)*np.pi/n_angle
    band_steps = max(band_steps, decimate(sign*(D + W)/2 + 1j*eta)[3])
Z_low = site_weight(E_low, U)
weight_sum = Z + Z_low + continuum
assert abs(weight_sum - 1) < 2e-3              # finite broadening

# Truncation error: each arm separately, then whole-cell chains
C = 2*Z*t**2*np.sinh(q)/(D + E_gap)
arm_shifts = []
for M in (20, 21, 30, 31):
    for arms in ((M, 400), (400, M)):
        dd, bb, _, count_b = chain(*arms, U)
        measured = level_of(dd, bb, count_b) - E_gap
        predicted = (-1)**(M + 1)*C*np.exp(-q*(M + 1))
        assert abs(measured/predicted - 1) < 0.02
    arm_shifts.append((M, measured, predicted))


def predicted_error(cells):
    return -C*(1 - np.exp(-q))*np.exp(-q*(2*cells + 1))


for cells in (16, 20):
    error = truncated_level(cells, U) - E_gap
    assert abs(error/predicted_error(cells) - 1) < 0.02

table, worst = [], 0.0
for m in range(6):
    cells = 2**m
    E_N = truncated_level(cells, U)
    worst = max(worst, abs(embedded_level(U, m) - E_N))
    table.append((m, cells, E_N, E_N - E_gap, predicted_error(cells),
                  decimate(E_gap, m)[2]))
assert worst < 1e-11
assert abs(np.log(table[5][5]/table[4][5])/16 + q) < 1e-4

# Weak binding and disappearance of the gap state in short chains
depth_small = D - embedded_level(-0.05)
assert abs(depth_small/(D*0.05**2/(2*t**2)) - 1) < 2e-3
E_weak = embedded_level(U_weak)
threshold = t**2/(2*D*abs(U_weak))
for cells in range(1, 15):
    assert (truncated_level(cells, U_weak) < D) == (cells + 1 > threshold)
first_cells = next(n for n in range(1, 50) if truncated_level(n, U_weak) < D)


def cells_needed(shift, level, target=1e-6):
    bad = [n for n in range(1, 200)
           if abs(truncated_level(n, shift) - level) > target]
    assert max(bad) < 199
    return max(bad) + 1


need, need_weak = cells_needed(U, E_gap), cells_needed(U_weak, E_weak)

# Sizes of neglected effects, with rough inputs
depth = D - E_gap
spacing, permittivity = 0.19, 10.0             # nm, relative
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9/permittivity


def coulomb_depth(cells):
    dd, bb, off, count_b = chain(2*cells, 2*cells + 1, U)
    away = off != 0
    dd[away] -= coulomb/(spacing*np.abs(off[away]))
    return D - level_of(dd, bb, count_b)


depth_tail, depth_tail_2 = coulomb_depth(200), coulomb_depth(400)
assert abs(depth_tail - depth_tail_2) < 1e-4
relaxed = b.copy()
relaxed[199:201] *= 0.9
depth_relaxed = D - level_of(d, relaxed, n_b)
t_second = 0.1
dense = (np.diag(d) + np.diag(b, 1) + np.diag(b, -1)
         + t_second*(np.eye(len(d), k=2) + np.eye(len(d), k=-2)))
kk = np.linspace(0, 2*np.pi, 4001)
edge = np.min(np.sqrt(D**2 + 4*t**2*np.cos(kk/2)**2) + 2*t_second*np.cos(kk))
depth_second = edge - np.linalg.eigvalsh(dense)[n_b]
U_repulsion = 1.0
repulsion = U_repulsion*np.sum(psi**4)
kT = const.k*300/const.e

# Cubic one-band lattice with the same band-edge curvature: binding threshold
lattice_integral = quad(lambda s: ive(0, s)**3, 0, np.inf, limit=200)[0]


def mesh_integral(n):
    c = np.cos(2*np.pi*(np.arange(n) + 0.5)/n)
    return np.mean(1/(3 - c[:, None, None] - c[None, :, None] - c))


assert abs(2*mesh_integral(80) - mesh_integral(40) - lattice_integral) < 1e-3
hop_cubic = t**2/(2*D)
dk = 1e-3
curvature = 2*(np.sqrt(D**2 + 4*t**2*np.sin(dk/2)**2) - D)/dk**2
assert abs(curvature/(2*hop_cubic) - 1) < 1e-4
threshold_3d = 2*hop_cubic/lattice_integral

hartree = const.physical_constants['Hartree energy in eV'][0]
print(f"Inputs: D = {D} eV, t = {t} eV, U = {U} eV")
print(f"Gap 2D = {2*D:.3f} eV; outer band edge W = {W:.6f} eV")
print(f"Gap level E = {E_gap:.10f} eV = {E_gap/hartree:.8f} hartree")
print(f"Depth below conduction edge = {depth:.6f} eV")
print(f"Weak-binding estimate of depth = {D*U**2/(2*t**2):.6f} eV")
print("Cubic roots (eV):", " ".join(f"{r:.6f}" for r in roots))
print(f"Clean G0 at gap level = {clean_green(E_gap):.6f} 1/eV")
print(f"Decay q = {q:.6f} per cell; exp(-q) = {np.exp(-q):.6f}")
print(f"Amplitude decay length = {1/q:.4f} cells = {2*spacing/q:.3f} nm")
print(f"Impurity-site weight of gap state Z = {Z:.6f}")
print(f"Weight of state below valence band = {Z_low:.6f}")
print(f"Continuum weight = {continuum:.6f}; total = {weight_sum:.6f}")
print(f"Truncation prefactor C = {C:.6f} eV")
print("m | cells N per side | E_N (eV) | error (eV) | predicted (eV)"
      " | coupling (eV)")
for m, n, level, error, guess, coupling in table:
    print(f"{m} | {n} | {level:.10f} | {error:.3e} | {guess:.3e}"
          f" | {coupling:.3e}")
print(f"Largest stopped-decimation minus chain level = {worst:.1e} eV")
print("One short arm: sites M | shift (eV) | predicted (eV)")
for M, measured, predicted in arm_shifts:
    print(f"{M} | {measured:.4e} | {predicted:.4e}")
print(f"Steps to coupling < 1e-15 eV at gap level: {decimate(E_gap)[3]}")
print(f"Steps at mid-band, broadening {eta:.0e} eV: {band_steps}")
print(f"For 1e-6 eV, U = {U} eV: {need} cells per side,"
      f" {int(np.ceil(np.log2(need)))} steps")
print(f"For 1e-6 eV, U = {U_weak} eV: {need_weak} cells per side,"
      f" {int(np.ceil(np.log2(need_weak)))} steps")
print(f"U = {U_weak} eV: level {E_weak:.8f} eV, depth {D-E_weak:.6f} eV,"
      f" q = {decay(E_weak):.6f}")
print(f"U = {U_weak} eV: N+1 must exceed {threshold:.4f};"
      f" first N with gap state = {first_cells}")
print(f"Rough inputs: site spacing {spacing} nm, permittivity {permittivity}")
print(f"Coulomb tail on nearest site = {-coulomb/spacing:.4f} eV")
print(f"Depth with Coulomb tail = {depth_tail_2:.4f} eV"
      f" (change on doubling chain {depth_tail_2-depth_tail:.1e} eV)")
print(f"Depth with impurity bonds at 0.9 t = {depth_relaxed:.4f} eV")
print(f"Depth with second-neighbour hopping {t_second} eV"
      f" = {depth_second:.4f} eV")
print(f"Second-electron repulsion to first order, on-site {U_repulsion} eV:"
      f" {repulsion:.4f} eV")
print(f"Thermal energy at 300 K = {kT:.5f} eV; depth/kT = {depth/kT:.2f}")
print(f"Cubic lattice: hopping {hop_cubic:.4f} eV, integral"
      f" {lattice_integral:.5f}, threshold |U| = {threshold_3d:.3f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: D = 1.5 eV, t = 2.0 eV, U = -1.0 eV
Gap 2D = 3.000 eV; outer band edge W = 4.272002 eV
Gap level E = 1.3284271247 eV = 0.04881880 hartree
Depth below conduction edge = 0.171573 eV
Weak-binding estimate of depth = 0.187500 eV
Cubic roots (eV): -4.328427 1.328427 4.500000
Clean G0 at gap level = -1.000000 1/eV
Decay q = 0.346574 per cell; exp(-q) = 0.707107
Amplitude decay length = 2.8854 cells = 1.096 nm
Impurity-site weight of gap state Z = 0.315301
Weight of state below valence band = 0.113270
Continuum weight = 0.571432; total = 1.000003
Truncation prefactor C = 0.315301 eV
m | cells N per side | E_N (eV) | error (eV) | predicted (eV) | coupling (eV)
0 | 1 | 1.3599537834 | 3.153e-02 | -3.265e-02 | 2.000e+00
1 | 2 | 1.3258191278 | -2.608e-03 | -1.633e-02 | 1.784e+00
2 | 4 | 1.3252413518 | -3.186e-03 | -4.081e-03 | 1.109e+00
3 | 8 | 1.3281762244 | -2.509e-04 | -2.551e-04 | 3.001e-01
4 | 16 | 1.3284261284 | -9.963e-07 | -9.964e-07 | 1.886e-02
5 | 32 | 1.3284271247 | -1.521e-11 | -1.520e-11 | 7.368e-05
Largest stopped-decimation minus chain level = 6.7e-16 eV
One short arm: sites M | shift (eV) | predicted (eV)
20 | -2.1685e-04 | -2.1773e-04
21 | 1.5442e-04 | 1.5396e-04
30 | -6.8026e-06 | -6.8039e-06
31 | 4.8118e-06 | 4.8111e-06
Steps to coupling < 1e-15 eV at gap level: 7
Steps at mid-band, broadening 1e-05 eV: 23
For 1e-6 eV, U = -1.0 eV: 16 cells per side, 4 steps
For 1e-6 eV, U = -0.2 eV: 47 cells per side, 6 steps
U = -0.2 eV: level 1.49252912 eV, depth 0.007471 eV, q = 0.074744
U = -0.2 eV: N+1 must exceed 6.6667; first N with gap state = 6
Rough inputs: site spacing 0.19 nm, permittivity 10.0
Coulomb tail on nearest site = -0.7579 eV
Depth with Coulomb tail = 0.3639 eV (change on doubling chain -4.4e-16 eV)
Depth with impurity bonds at 0.9 t = 0.2317 eV
Depth with second-neighbour hopping 0.1 eV = 0.1564 eV
Second-electron repulsion to first order, on-site 1.0 eV: 0.1662 eV
Thermal energy at 300 K = 0.02585 eV; depth/kT = 6.64
Cubic lattice: hopping 1.3333 eV, integral 0.50546, threshold |U| = 5.276 eV
ALL CHECKS PASSED
```
